QUESTION

Electrons and holes at temperature T occupy mirror bands of the PbTe kind and recombine by spontaneous emission with conservation of wave vector. Show that the recombination rate per volume R obeys R ≤ min(n, p)/τ_r, that for n = p it passes from B n² at low density to n/τ_r at high density, and that the minority lifetime in doped material passes from 1/(B N) to τ_r as the majority density N rises. Give two independent derivations, state what each assumes, and evaluate a model at low temperature.


1. SET-UP AND CONVENTIONS [4 marks]

Bands. There are g equivalent valleys, filled alike. In each valley an electron and a hole at the same wave vector k have the same kinetic energy ε(k), which is quadratic in k. The density-of-states mass per valley is m, the geometric mean of the three principal masses. Write x = ε/kT. A pair at x emits a photon of energy E = E_g + 2kTx.

Rate. An electron at k can fill an empty valence state at the same k in the same valley. If both valence spin states there are empty, its total emission rate is 1/τ_r, taken to be the same for every k and both electron spins. If each of them is empty with probability f_h, and the occupations are uncorrelated, the rate is f_h/τ_r. R counts spontaneous emission events.

Occupations. Electrons and holes have separate quasi-Fermi levels:

   f_e = 1/(exp(x − η_e) + 1),   f_h = 1/(exp(x − η_h) + 1).

Here η_e and η_h are the quasi-Fermi energies in units of kT, each measured from its own band edge into the band.

Densities. With the reduced mass m/2, the density of pair states per photon energy, including the two electron spins, is

   ρ_r(E) = (2g/4π²) (m/ħ²)^(3/2) √(E − E_g).

Inserting E − E_g = 2kTx and dE = 2kT dx gives

   ρ_r dE = N₀ (2/√π) √x dx,   N₀ = 2g [m kT/(2πħ²)]^(3/2).

Each band has this same number of states in dx. Therefore

   n = N₀ (2/√π) ∫ √x f_e dx,   p = N₀ (2/√π) ∫ √x f_h dx,

   R = (1/τ_r) ∫ ρ_r f_e f_h dE = (N₀/τ_r) (2/√π) ∫ √x f_e f_h dx.   (1)

All x-integrals run from 0 to ∞. The Fermi integrals are normalised as

   F_j(η) = [1/Γ(j+1)] ∫ x^j/(exp(x − η) + 1) dx,

so that n = N₀ F_½(η_e) and p = N₀ F_½(η_h). Since F_½ rises steadily from 0 to ∞ with η, the limits of low and high n/N₀ are the limits η_e → −∞ and η_e → +∞.


2. FIRST DERIVATION: DIRECT INTEGRATION [8 marks]

2a. The bound.
In (1), f_h ≤ 1 gives R ≤ n/τ_r, and f_e ≤ 1 gives R ≤ p/τ_r. Both hold, hence R ≤ min(n, p)/τ_r. The same argument applies to each valley separately, with the densities of that valley.

2b. Equal densities.
If n = p, the mirror bands give η_e = η_h = η and f_e = f_h = f. Differentiating the Fermi function gives

   df/dx = −f(1 − f),   so   f² = f + df/dx.

Insert this in (1). The first term gives F_½. The second is integrated by parts, and its boundary term √x f vanishes at both ends:

   (2/√π) ∫ √x (df/dx) dx = −(1/√π) ∫ x^(−1/2) f dx = −F_−½(η).

The rate is therefore

   R = (N₀/τ_r) [F_½(η) − F_−½(η)].   (2)

2c. Low density.
Put z = exp(η) < 1 and expand f in powers of z exp(−x). Term by term,

   F_½ = z − z²/2^(3/2) + z³/3^(3/2) − …
   F_−½ = z − z²/2^(1/2) + z³/3^(1/2) − …

The linear terms cancel in (2), and the z² terms leave 1/√2 − 1/(2√2) = 1/(2√2). To leading order R = N₀z²/(2√2 τ_r) and n = N₀z, so

   R → B n²,   B = 1/(2√2 N₀ τ_r).   (3)

2d. High density.
For η → ∞ the leading Sommerfeld terms are F_½ → 4η^(3/2)/(3√π) and F_−½ → 2η^(1/2)/√π. Their ratio gives

   τ_r R/n = 1 − F_−½/F_½ → 1 − 3/(2η).   (4)

The right side tends to 1, so R → n/τ_r.

2e. Minority lifetime.
Take p-type material with hole density N and a density n of electrons so low that n ≪ N and n ≪ N₀. The injected electrons then leave η_h unchanged, and f_e = (n/N₀) exp(−x). Define τ_min = n/R. From (1),

   τ_r/τ_min = (2/√π) ∫ √x exp(−x) f_h dx.

Now use

   exp(−x)(1 − f_h) = 1/(exp(x) + exp(η_h)) = exp(−η_h) f_h,

together with (2/√π) ∫ √x exp(−x) dx = 1. The result is

   τ_r/τ_min = 1 − exp(−η_h) F_½(η_h),   N = N₀ F_½(η_h).   (5)

For η_h → −∞ the series in 2c gives τ_r/τ_min → exp(η_h)/(2√2) → N/(2√2 N₀) = B N τ_r, which means τ_min → 1/(B N). For η_h → ∞, F_½ grows as a power of η_h while exp(−η_h) decays exponentially, so τ_min → τ_r. The subtracted term in (5) is positive, so τ_min > τ_r at every finite N.

Because R is proportional to n at fixed η_h, subtracting the equilibrium density from n and the equilibrium rate from R leaves the same lifetime. Exchanging electrons and holes gives the result for n-type material.


3. SECOND DERIVATION: OVERLAP OF SHARP FERMI SEAS [8 marks]

3a. Representation.
A Fermi function falls from 1 to 0 as x runs from −∞ to ∞. It is therefore the probability that a random number ξ exceeds x:

   P(ξ > x) = 1/(exp(x − η) + 1).

A thermal distribution is thus an average over sharp seas, each filled completely up to ξ and empty above. A sea with ξ ≤ 0 contains no carriers. A sea filled to y > 0 holds the density

   D(y) = N₀ (2/√π) ∫₀^y √x dx = N₀ 4y^(3/2)/(3√π),

and D(y) = 0 for y ≤ 0. Averaging over the seas, written ⟨ ⟩, gives n = ⟨D(ξ_e)⟩ and p = ⟨D(ξ_h)⟩.

Draw ξ_e and ξ_h independently. Then

   f_e f_h = P(ξ_e > x and ξ_h > x) = P(min(ξ_e, ξ_h) > x).

The product is itself the occupation of an averaged sea, filled to the smaller of the two levels. Since D does not decrease with y, summing over the pair states gives

   τ_r R = ⟨min(D(ξ_e), D(ξ_h))⟩.   (6)

In words: two sharp seas overlap in the smaller one, and each electron in the overlap has its hole.

3b. The bound.
The minimum of two numbers exceeds neither of them. Averaging (6) gives τ_r R ≤ n and τ_r R ≤ p at once.

3c. Low density.
With z = exp(η) and x ≥ 0, P(ξ > x) = z exp(−x)/(1 + z exp(−x)). This lies between z exp(−x)/(1 + z) and z exp(−x). To leading order in z, a sea is therefore non-empty with probability z, and its depth is then exponentially distributed with mean 1. The mean of D over that distribution is

   N₀ [4/(3√π)] Γ(5/2) = N₀,

so n = z_e N₀ and p = z_h N₀.

Both seas are non-empty with probability z_e z_h. The smaller of two independent exponential depths of mean 1 is exponential with mean 1/2. Because D varies as the power 3/2 of the depth, its mean drops by the factor 2^(−3/2). Hence

   τ_r R → z_e z_h N₀/(2√2) = n p/(2√2 N₀).

This is R = B n p with the B of (3), and R = B n² for n = p.

3d. High density, n = p.
Write ξ_e = η + λ₁ and ξ_h = η + λ₂. The distribution of λ₁ and λ₂ does not depend on η. For fixed λ the ratio D(η + λ)/D(η) tends to 1 as η → ∞, and for η ≥ 1 it stays below (1 + |λ|)^(3/2), which has a finite mean. By dominated convergence n/D(η) and τ_r R/D(η) both tend to 1, so R → n/τ_r.

The approach to the limit follows from min(a, b) = (a + b)/2 − |a − b|/2:

   n − τ_r R = ½ ⟨|D(ξ_e) − D(ξ_h)|⟩ → ½ D′(η) ⟨|λ₁ − λ₂|⟩.

The length |λ₁ − λ₂| is the integral over u of the indicator that u lies between the two numbers. With q(u) = 1/(exp(u) + 1) this has probability 2q(1 − q), and

   ⟨|λ₁ − λ₂|⟩ = ∫ 2q(1 − q) du = −2 ∫ (dq/du) du = 2,

where u runs from −∞ to ∞. The shortfall is D′(η) = 3D(η)/(2η), so τ_r R/n → 1 − 3/(2η), in agreement with (4).

3e. Minority lifetime.
Let the electrons be dilute and the hole density be N. With probability z_e the electron sea is non-empty, with exponential depth t, and (6) becomes

   τ_r R = z_e ⟨min(D(t), D(ξ_h))⟩.

If the holes are dilute too, 3c gives R = B n N and τ_min = 1/(B N). If η_h → ∞, the hole sea is deeper than t with a probability tending to 1. The minimum never exceeds D(t), whose mean is N₀, so dominated convergence gives τ_r R → z_e N₀ = n and τ_min → τ_r. The bound 3b ensures τ_min ≥ τ_r in between.


4. WHAT EACH ROUTE ASSUMES [3 marks]

Both routes use conservation of wave vector, one τ_r for all pairs, uncorrelated occupations, and equal hole occupation of the two valence spin states.

First route. The bound 2a needs 0 ≤ f ≤ 1 and no particular distribution. Equation (2) needs Fermi functions with the same η for both carriers at each k, which mirror bands with n = p supply. Equation (5) needs dilute electrons at the temperature of the holes. Parabolic bands enter through √x.

Second route. Equation (6) needs each occupation to be a non-increasing function of the common pair energy x that tends to zero at large x; the Fermi form is not required. The low-density limit adds exponential tails of equal temperature. The high-density limit adds a spread of ξ that stays fixed while η grows. Parabolic bands enter through D ∝ y^(3/2).


5. EVALUATION AT LOW TEMPERATURE [4 marks]

Take T = 20 K and a model with assumed parameters: g = 4 valleys, m = 0.05 free-electron masses, and τ_r = 10 ns. Then

   N₀ = 1.93 × 10¹⁶ cm⁻³,   B = 1.83 × 10⁻⁹ cm³/s.

The law B n² would reach the ceiling n/τ_r at n = 1/(B τ_r) = 2√2 N₀ = 5.46 × 10¹⁶ cm⁻³. Above this density it breaks the bound. Since N₀ ∝ T^(3/2), cooling at fixed m and τ_r lowers this density and raises B.

In the table, the density c stands for n = p in columns 2 to 4 and for the doping N in columns 5 and 6. Column 2 gives η; column 3 the bimolecular prediction B c τ_r for τ_r R/n; column 4 the value of τ_r R/n from (2); column 5 the bimolecular lifetime 1/(B c); column 6 the value of τ_min from (5).

c (cm⁻³) | η | B c τ_r | τ_r R/n | 1/(B c) (ns) | τ_min (ns)
10¹⁵ | −2.94 | 0.0183 | 0.0179 | 546 | 552
10¹⁶ | −0.477 | 0.183 | 0.153 | 54.6 | 60.2
10¹⁷ | 3.36 | 1.83 | 0.618 | 5.46 | 12.2
10¹⁸ | 16.7 | 18.3 | 0.911 | 0.546 | 10.0

In the last row the bimolecular lifetime is shorter than τ_r, which the bound forbids; the lifetime from (5) is not. The injected plasma approaches its ceiling as 1 − 3/(2η), whereas the minority lifetime approaches τ_r with an exponentially small remainder. In the last row τ_r/τ_min is accordingly closer to 1 than τ_r R/n.

Under equal injection, τ_r R/n equals one half at η = 2.16, which is n = 5.91 × 10¹⁶ cm⁻³ in the model.

With the compiled PbTe gap of 0.19 eV (low temperature, arXiv:2302.06325), the pair at the quasi-Fermi levels in the last row emits at E_g + 2ηkT = 0.248 eV in this model.

RESULT: R ≤ min(n, p)/τ_r. For n = p, R passes from n²/(2√2 N₀τ_r) to n/τ_r. The minority lifetime passes from 2√2 N₀τ_r/N to τ_r.